# Normal strain of a biaxially strained cubic (111) epilayer, part 1

(Sections cited here and not found follow in the second part.)

## First derivation: rotating the stiffness tensor

A GaAs film with a (111) surface, stretched by 0.20 % in its plane, becomes thinner by 0.092 %. The same film with a (001) surface, stretched by the same amount, becomes thinner by 0.18 %, almost twice as much. Both numbers follow from linear elasticity with the same three stiffnesses, rough typical values for GaAs: $C_{11}=120$, $C_{12}=54$ and $C_{44}=60$ GPa. The difference matters in x-ray diffraction, where the strain of a film is read from the spacing of planes parallel to its surface.

**The film and its strain.** A cubic film lies on a thick cubic substrate of the same orientation, and the two lattices are coherent: each row of atoms in the film continues a row of the substrate. Strain is measured from the relaxed film, and tension is positive. If $a_f$ and $a_s$ are the relaxed lattice parameters of film and substrate, every direction in the interface is stretched by the same fraction,

$$\epsilon_\parallel=\frac{a_s-a_f}{a_f}.$$

The strain $\epsilon_\perp$ along the surface normal is unknown, as are the two shears that involve the normal. They are fixed by the free surface, on which no force acts. The film is taken as uniform and wide compared with its thickness, so that the stress is the same throughout it and the traction vanishes on every plane parallel to the surface. The quantity sought is $r=\epsilon_\perp/\epsilon_\parallel$.

**The cubic tensor.** Hooke's law is $\sigma_{ij}=\sum_{kl}C_{ijkl}\,\epsilon_{kl}$. In the cube axes the stiffness tensor can be written

$$C_{ijkl}=C_{12}\,\delta_{ij}\delta_{kl}+C_{44}(\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk})+A\sum_m\delta_{im}\delta_{jm}\delta_{km}\delta_{lm},$$

$$A=C_{11}-C_{12}-2C_{44}.$$

Three components confirm this form. For $C_{1111}$ all terms contribute, giving $C_{12}+2C_{44}+A=C_{11}$. For $C_{1122}$ the first term alone survives and gives $C_{12}$. For $C_{2323}$ the second term gives $C_{44}$. Components not related to these by cubic symmetry or by exchange of indices vanish, as they must. The constant $A$ measures the elastic anisotropy; here it is $120-54-120=-54$ GPa.

**Surface axes.** Take the right-handed unit vectors

$$\mathbf x'=\frac{(1,1,-2)}{\sqrt6},\qquad \mathbf y'=\frac{(-1,1,0)}{\sqrt2},\qquad \mathbf z'=\frac{(1,1,1)}{\sqrt3},$$

and let them be the rows of a matrix $R$. The tensor in these axes is

$$C'_{ijkl}=\sum_{abcd}R_{ia}R_{jb}R_{kc}R_{ld}\,C_{abcd}.$$

Because the rows are orthonormal, $\sum_{ab}R_{ia}R_{jb}\delta_{ab}=\delta_{ij}$. The first two parts of $C$ are built from Kronecker deltas and keep their form. The last part becomes $A\,T_{ijkl}$, with

$$T_{ijkl}=\sum_m R_{im}R_{jm}R_{km}R_{lm}.$$

The rotation is thereby reduced to sums of three terms.

**The sums.** All components of the normal equal $1/\sqrt3$, so $R_{3m}^2=1/3$ for every $m$. Whenever two of the indices are 3, the factor $1/3$ leaves the sum and orthonormality does the rest:

$$T_{ij33}=\frac13\sum_mR_{im}R_{jm}=\frac{\delta_{ij}}3.$$

Since $T$ is unchanged by any reordering of its indices, this gives $T_{3333}=T_{1133}=T_{2233}=T_{1313}=T_{2323}=1/3$ and $T_{1333}=T_{2333}=T_{1323}=T_{1233}=0$.

With one index equal to 3, a factor $1/\sqrt3$ leaves the sum:

$$T_{1113}=\frac1{\sqrt3}\,\frac{1+1-8}{6\sqrt6}=-\frac1{3\sqrt2},$$

$$T_{2213}=\frac1{\sqrt3}\,\frac{\tfrac12+\tfrac12}{\sqrt6}=+\frac1{3\sqrt2}.$$

The sums $T_{1123}$ and $T_{2223}$ vanish, because the first two components of $\mathbf y'$ are opposite and the third is zero.

In the two-index notation, 4, 5 and 6 stand for the pairs 23, 13 and 12, and the shears are engineering shears, $\gamma_{13}=2\epsilon_{13}$. With the abbreviation $K=C_{11}+2C_{12}$, which is three times the bulk modulus, the stiffnesses needed are

$$C'_{33}=C_{12}+2C_{44}+\frac A3=\frac{K+4C_{44}}3,$$

$$C'_{13}=C'_{23}=C_{12}+\frac A3=\frac{K-2C_{44}}3,$$

$$C'_{44}=C'_{55}=C_{44}+\frac A3=\frac{C_{11}-C_{12}+C_{44}}3,$$

$$C'_{15}=-C'_{25}=-\frac{A}{3\sqrt2},$$

while $C'_{34}$, $C'_{35}$, $C'_{36}$, $C'_{45}$, $C'_{14}$ and $C'_{24}$ are zero. The example has $K=120+108=228$ GPa, hence $C'_{33}=468/3=156$ GPa and $C'_{13}=108/3=36$ GPa.

**The free surface.** With no in-plane shear, the three tractions on the surface are

$$\sigma_{33}=C'_{13}(\epsilon_{11}+\epsilon_{22})+C'_{33}\epsilon_{33},$$

$$\sigma_{13}=C'_{15}(\epsilon_{11}-\epsilon_{22})+C'_{55}\gamma_{13},\qquad \sigma_{23}=C'_{44}\gamma_{23}.$$

All three must vanish. For $\epsilon_{11}=\epsilon_{22}=\epsilon_\parallel$ the driving term in $\sigma_{13}$ cancels. A stable crystal has $C_{11}>C_{12}$ and $C_{44}>0$, so $C'_{44}$ and $C'_{55}$ are positive and both shears are zero. The remaining condition is $2C'_{13}\epsilon_\parallel+C'_{33}\epsilon_\perp=0$, and therefore

$$\boxed{\,r=\frac{\epsilon_\perp}{\epsilon_\parallel}=-\frac{2C'_{13}}{C'_{33}}=-\frac{2(C_{11}+2C_{12}-2C_{44})}{C_{11}+2C_{12}+4C_{44}}\,}$$

For the example $r=-2\times36/156=-0.4615$, and $\epsilon_\perp=-0.4615\times0.20\,\%=-0.092\,\%$.

**Unequal in-plane strains.** The absence of shear depends on the equality of the two in-plane strains. If they differ, for instance because the film has relaxed along one direction, the same equations give

$$\epsilon_{33}=r\,\frac{\epsilon_{11}+\epsilon_{22}}2,\qquad \gamma_{13}=-\frac{C'_{15}}{C'_{55}}(\epsilon_{11}-\epsilon_{22}).$$

The normal strain then follows the mean in-plane strain with the same $r$, but the film also leans sideways. In the example $C'_{15}=12.73$ GPa and $C'_{55}=42$ GPa. Strains of 0.20 % along $\mathbf x'$ and 0.10 % along $\mathbf y'$ would give $\epsilon_{33}=-0.069\,\%$ and $\gamma_{13}=-0.303\times0.10\,\%=-0.030\,\%$.

**What the ratio expresses.** The strain of the film is $\epsilon_\parallel$ times the unit tensor plus $(\epsilon_\perp-\epsilon_\parallel)$ times $n_in_j$, where $\mathbf n=\mathbf z'$. In the cube axes every product $n_in_j$ is $1/3$. The three cube edges thus share one stretch $d$, and the three angles between them share one shear $g$:

$$d=\frac{2\epsilon_\parallel+\epsilon_\perp}3,\qquad g=\frac{2(\epsilon_\perp-\epsilon_\parallel)}3.$$

The elastic energy per volume is $\tfrac32Kd^2+\tfrac32C_{44}g^2$. The combination $C_{11}-C_{12}$, which resists a difference between the stretches of the cube edges, plays no part, and this is why $r$ depends on $K$ and $C_{44}$ alone. The film settles between two demands: a large $K$ resists a change of volume, and a large $C_{44}$ resists a change of the cube angles.

The limits show this. Subtracting $r$ from 1 gives

$$1-r=\frac{(K+4C_{44})+(2K-4C_{44})}{K+4C_{44}}=\frac{3K}{K+4C_{44}}.$$

Stability requires $K>0$ and $C_{44}>0$, so this lies between 0 and 3, and $-2<r<1$. For $C_{44}\ll K$ the ratio approaches $-2$ and the volume is conserved, since $2\epsilon_\parallel+\epsilon_\perp$ tends to zero. For $C_{44}\gg K$ it approaches 1: the cube angles are held, and the film can respond to in-plane tension by swelling in all directions. The sign changes at $2C_{44}=K$. The example, with 120 GPa against 228 GPa, is on the ordinary side, where a stretched film becomes thinner.

The same expression gives the sensitivity to the shear stiffness at fixed $C_{11}$ and $C_{12}$:

$$\frac{dr}{d\ln C_{44}}=\frac{12KC_{44}}{(K+4C_{44})^2}=\frac{12\times228\times60}{468^2}=0.75.$$

A 5 % error in $C_{44}$ shifts $r$ by about 0.037, which is 8 % of its value.

**Stress in the film.** The in-plane stress needs two further sums, $T_{1111}=(1+1+16)/36=1/2$ and $T_{1122}=2\times\tfrac16\times\tfrac12=1/6$. They give

$$C'_{11}+C'_{12}=2C_{12}+2C_{44}+\frac{2A}3=\frac{2(K+C_{44})}3.$$

Then $\sigma_{11}=(C'_{11}+C'_{12})\epsilon_\parallel+C'_{13}\epsilon_\perp=M\epsilon_\parallel$, with

$$M=\frac23\,\frac{(K+C_{44})(K+4C_{44})-(K-2C_{44})^2}{K+4C_{44}}=\frac{6KC_{44}}{K+4C_{44}}.$$

In the numerator the squares cancel and $5KC_{44}+4KC_{44}=9KC_{44}$ remains. The sum $T_{2222}=\tfrac14+\tfrac14$ equals $T_{1111}$, so $\sigma_{22}$ is the same. The example has $M=175.4$ GPa and a tensile stress of 0.351 GPa.

**Reading the strain from diffraction.** Suppose the film is 80 nm thick and lies on a relaxed buffer of dilute InGaAs, whose slightly larger lattice supplies the 0.20 %. A symmetric reflection measures the spacings $d_f$ and $d_s$ of the (111) planes in film and buffer. Both are referred to the relaxed film, so

$$m=\frac{d_f}{d_s}-1=\frac{1+r\epsilon_\parallel}{1+\epsilon_\parallel}-1.$$

Multiplying by $1+\epsilon_\parallel$ gives $m+m\epsilon_\parallel=(r-1)\epsilon_\parallel$, and hence

$$\epsilon_\parallel=\frac{m}{r-1-m}.$$

With a lattice parameter of 0.565 nm, the 333 spacing of the relaxed film is $0.565/\sqrt{27}=0.10873$ nm. The strained film has 0.10863 nm and the buffer 0.10895 nm. For a wavelength of 0.154 nm, Bragg's law $\sin\theta=\lambda/2d$ puts the buffer peak at $44.970^\circ$ and the film peak at $45.138^\circ$, a separation of $0.168^\circ$. The film has the smaller spacing and so the larger angle.

The two angles give $m=-0.2917\,\%$. With the (111) ratio the strain is $0.2917\,\%/(1.4615-0.0029)=0.200\,\%$. For a (001) film the condition $2C_{12}\epsilon_\parallel+C_{11}\epsilon_\perp=0$ gives the ratio $-2C_{12}/C_{11}=-0.90$. Used on the same pair of peaks, it would return $0.2917\,\%/(1.900-0.0029)=0.154\,\%$, which is 23 % below the true strain.

## Second derivation: matching the lattices in cube axes

The symbols carried over are these. The film has in-plane strain $\epsilon_\parallel$, normal strain $\epsilon_\perp=r\epsilon_\parallel$ and unit surface normal $\mathbf n$. Its stiffnesses enter through $K=C_{11}+2C_{12}=228$ GPa, $C_{44}=60$ GPa and $A=C_{11}-C_{12}-2C_{44}=-54$ GPa. Rotation of the tensor gave $C'_{33}=(K+4C_{44})/3=156$ GPa, $C'_{13}=(K-2C_{44})/3=36$ GPa and $r=-2C'_{13}/C'_{33}=-0.4615$. The biaxial modulus is $M=175.4$ GPa. The same ratio is now obtained without rotating the tensor.

**The form of the deformation.** Let $H_{kl}=\partial u_k/\partial x_l$ be the displacement gradient that takes the relaxed film to the strained one. Coherence requires that any vector $\mathbf t$ in the interface be stretched to the length it has in the substrate without being turned, so $H\mathbf t=\epsilon_\parallel\mathbf t$. The matrix $H-\epsilon_\parallel I$ therefore gives zero on every vector perpendicular to $\mathbf n$. Such a matrix is fixed by the single vector $\mathbf b$ that it produces from $\mathbf n$:

$$H_{kl}=\epsilon_\parallel\delta_{kl}+b_kn_l.$$

The three components of $\mathbf b$ contain the normal strain and both shears.

**The traction.** The stress is $\sigma_{ij}=\sum_{kl}C_{ijkl}H_{kl}$; the antisymmetric part of $H$ is a rotation and drops out because $C_{ijkl}=C_{ijlk}$. The first part of $H$ is a uniform dilation. Setting $k=l$ in the cubic tensor and summing gives

$$\sum_kC_{ijkk}=(3C_{12}+2C_{44}+A)\,\delta_{ij}=K\delta_{ij}.$$

A dilation of a cubic crystal thus produces a pure pressure or tension, whatever the surface. The condition $\sum_j\sigma_{ij}n_j=0$ becomes

$$\Gamma\mathbf b=-K\epsilon_\parallel\mathbf n,\qquad \Gamma_{ik}=\sum_{jl}C_{ijkl}n_jn_l.$$

Inserting the cubic tensor and using $\mathbf n\cdot\mathbf n=1$,

$$\Gamma_{ik}=C_{44}\delta_{ik}+(C_{12}+C_{44})n_in_k+A\,n_i^2\,\delta_{ik}.$$

**The (111) surface.** Here $n_i^2=1/3$ for each $i$, and the last term is a multiple of the unit matrix. Acting on $\mathbf n$,

$$\Gamma\mathbf n=\Big(C_{44}+C_{12}+C_{44}+\frac A3\Big)\mathbf n=C'_{33}\,\mathbf n.$$

The normal is an eigenvector of $\Gamma$. On vectors perpendicular to $\mathbf n$ the matrix has the eigenvalue $C_{44}+A/3$, which is positive, so the solution is unique: $\mathbf b=-(K\epsilon_\parallel/C'_{33})\,\mathbf n$. It has no component in the plane, and there is no shear. The normal strain is $\epsilon_\perp=\epsilon_\parallel+\mathbf b\cdot\mathbf n$, so

$$r=1-\frac K{C'_{33}}=1-\frac{3K}{K+4C_{44}}=-\frac{2(K-2C_{44})}{K+4C_{44}},$$

in agreement with the first derivation. Numerically, $1-228/156=-0.4615$.

Rotating the stiffness tensor and matching the lattices in cube axes give the same strain ratio for the (111) film, $r=-0.4615$ in the example. It remains to explain why (111) and (001) films differ, to compare what the two derivations assume, and to examine how miscut, nonlinear elasticity, piezoelectric fields, dislocations and other effects bear on the example.
